# Output of an ambipolar inverter with its input grounded: a numerical check

```python
"""
Result under test: two identical ambipolar transistors in series between ground
and a supply, gates joined as input, middle node as unloaded output, give
    output = supply / sqrt(2)   at grounded input
in the gradual-channel model with zero onset voltages.

Symbols: gate = input voltage; V = local channel potential;
local sheet conductance = mobility * capacitance * |gate - V|,
carried by holes where V > gate and by electrons where V < gate.
Reduced units: supply = 1, current in K*supply^2,
K = mobility * capacitance * width / length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq, fsolve


def device_current(low, high, gate, mu_h=1.0, mu_e=1.0, gamma=0.0, onset=0.0):
    """Integrate the local conductance over the channel potential."""
    def conductance(v):
        drive = max(abs(gate - v) - onset, 0.0)
        return (mu_h if v > gate else mu_e) * drive ** (1.0 + gamma)
    kinks = {gate, gate - onset, gate + onset}
    edges = [low] + sorted(k for k in kinks if low < k < high) + [high]
    return sum(quad(conductance, a, b, epsabs=1e-13, epsrel=1e-12)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def output(gate, lower=None, upper=None):
    """Output voltage at which the two device currents are equal."""
    lower, upper = lower or {}, upper or {}
    return brentq(lambda v: device_current(0.0, v, gate, **lower)
                  - device_current(v, 1.0, gate, **upper), 0.0, 1.0, xtol=1e-13)


def transfer_formula(gate):
    if gate > 0.5:
        return 1.0 - transfer_formula(1.0 - gate)
    return gate + np.sqrt((1.0 - 2.0 * gate) / 2.0)


# --- current balance against the closed forms
out_zero = output(0.0)
assert abs(out_zero - 1 / np.sqrt(2)) < 1e-9
curve = {}
for g in (0.0, 0.1, 0.25, 0.4, 0.5, 0.6, 0.75, 1.0):
    curve[g] = output(g)
    assert abs(curve[g] - transfer_formula(g)) < 1e-6
    current = device_current(0.0, curve[g], g)
    assert abs(current - (g**2 + (1 - g)**2) / 4) < 1e-6
step = 1e-4
slope_zero = (-3 * out_zero + 4 * output(step) - output(2 * step)) / (2 * step)
assert abs(slope_zero - (1 - 1 / np.sqrt(2))) < 1e-5
scan = np.linspace(0.0, 0.5, 101)
scan_out = np.array([output(g) for g in scan])
best = int(np.argmax(scan_out))
assert abs(scan[best] - 0.25) < 0.006 and abs(scan_out[best] - 0.75) < 1e-4

# --- cause: hole conduction of the lower device
weak = {}
for f in (0.5, 0.1, 0.01):
    weak[f] = output(0.0, lower={"mu_h": f})
    assert abs(weak[f] - 1 / np.sqrt(1 + f)) < 1e-8
fast_e = {"mu_e": 10.0}
half_unequal = output(0.5, fast_e, fast_e)
assert abs(half_unequal - 0.5) > 0.1

# --- chain of inverters, first input grounded
chain = [0.0]
for _ in range(8):
    chain.append(output(chain[-1]))
assert abs(chain[-1] - 0.25) < 1e-6 and abs(chain[-2] - 0.75) < 1e-6


# --- relaxation of the charge continuity equation over both channels
def relaxed_profile(gate, cells=80):
    def rate(t, inner):
        v = np.concatenate(([0.0], inner, [1.0]))
        drive = np.abs(gate - v)
        flow = 0.5 * (drive[1:] + drive[:-1]) * np.diff(v) * cells
        return np.diff(flow) * cells
    start = np.linspace(0.0, 1.0, cells + 1)[1:-1]
    sol = solve_ivp(rate, (0.0, 20.0), start, method="BDF",
                    rtol=1e-7, atol=1e-9)
    assert sol.success
    return np.concatenate(([0.0], sol.y[:, -1], [1.0]))


profile = relaxed_profile(0.0)
position = np.linspace(0.0, 1.0, len(profile))
profile_error = np.max(np.abs(profile - np.sqrt(position)))
assert profile_error < 1e-4
relaxed_zero = profile[len(profile) // 2]
quarter = relaxed_profile(0.25)
relaxed_quarter = quarter[len(quarter) // 2]
# a carrier-type change inside a cell would limit accuracy to about 1/cells;
# at this input and cell count it falls on a cell boundary
assert abs(relaxed_quarter - 0.75) < 0.01

# --- worked example, SI inside, rough parameters
supply = 40.0
mobility = 0.1e-4
width, length, oxide = 1000e-6, 20e-6, 200e-9
eps_r, temperature = 3.9, 300.0
gap_eV, sites = 1.3, 1e18
breakdown = 10e8
width_contact_res = 5e3 * 1e-2
disorder_temp, hole_onset = 400.0, 5.0
cap = eps_r * const.epsilon_0 / oxide
K = mobility * cap * width / length
out_V = supply * out_zero
I_zero = K * supply**2 * device_current(0.0, out_zero, 0.0)
I_half = K * supply**2 * device_current(0.0, curve[0.5], 0.5)

# density-dependent mobility; this gamma assumes charge spread continuously over
# many molecular layers, while charge in a single layer would give half of it
gamma = 2 * (disorder_temp / temperature - 1)
opts = {"gamma": gamma}
out_gamma = supply * output(0.0, opts, opts)
assert abs(out_gamma - supply * 2 ** (-1 / (2 + gamma))) < 1e-6

# hole onset voltage
opts = {"onset": hole_onset / supply}
out_onset = supply * output(0.0, opts, opts)
assert abs(out_onset - hole_onset - (supply - hole_onset) / np.sqrt(2)) < 1e-6

# four equal contact resistances; unknowns: output and drop per contact
R = width_contact_res / width


def contact_balance(x):
    vo, drop = x
    channel = 2 * drop / (K * R)
    return [((vo - drop)**2 - drop**2 - channel) / supply**2,
            ((supply - drop)**2 - (vo + drop)**2 - channel) / supply**2]


(out_contact, drop), _, flag, _ = fsolve(
    contact_balance, [out_V, I_zero * R], full_output=True, xtol=1e-12)
assert flag == 1 and max(map(abs, contact_balance([out_contact, drop]))) < 1e-9
assert abs(out_contact - supply * np.sqrt((1 - 2 * drop / supply) / 2)) < 1e-6

# gap, temperature and diffusion: both carriers in local equilibrium, with the
# Fermi level assumed at midgap where gate and channel voltages are equal;
# the negligible role of electrons depends on this alignment
vt = const.k * temperature / const.e
n_i = sites * np.exp(-gap_eV / (2 * vt))
charge_scale = 2 * const.e * n_i / cap


def output_with_gap(mu_ratio):
    """shift = quasi-Fermi minus electrostatic potential in the channel"""
    top = brentq(lambda h: h + charge_scale * np.sinh(h / vt) - supply, 0, 1.5)
    shift = np.linspace(0.0, top, 200001)
    v = shift + charge_scale * np.sinh(shift / vt)
    holes = cumulative_trapezoid(np.exp(shift / vt), v, initial=0)
    electrons = cumulative_trapezoid(mu_ratio * np.exp(-shift / vt), v, initial=0)
    total = holes + electrons
    return np.interp(total[-1] / 2, total, v), top, electrons[-1] / total[-1]


out_gap, gap_shift, electron_share = output_with_gap(1.0)
out_gap_fast, _, share_fast = output_with_gap(10.0)
assert abs(out_gap_fast - out_gap) < 1e-5 and share_fast < 1e-6
assert abs(out_gap - gap_shift - (supply - gap_shift) / np.sqrt(2)) < 0.05

# stretch near the grounded contact where lateral field exceeds gate field,
# taken as free of resistance: a crude estimate, good to order of magnitude only
stretch = oxide / 2
lower_gain = {"mu_h": length / (length - stretch)}
out_stretch = supply * output(0.0, lower=lower_gain)

print("REDUCED RESULTS (voltages / supply)")
print(f"output at grounded input, current balance: {out_zero:.6f}")
print(f"same, relaxed continuity equation: {relaxed_zero:.6f}")
print(f"largest profile deviation from square root: {profile_error:.1e}")
for g, v in curve.items():
    print(f"input {g:.2f}: output {v:.4f}")
print(f"slope of output at grounded input: {slope_zero:.4f}")
print(f"largest output {scan_out[best]:.4f} at input {scan[best]:.3f}")
print(f"relaxed output at input 0.25 (80 cells): {relaxed_quarter:.4f}")
for f, v in weak.items():
    print(f"lower hole conduction x {f}: output {v:.4f}")
print(f"input 0.5, electrons 10x faster: output {half_unequal:.4f}")
print("inverter chain:", " ".join(f"{v:.4f}" for v in chain[:6]))
print("EXAMPLE INPUTS (rough)")
print(f"supply {supply:.0f} V, temperature {temperature:.0f} K")
print(f"mobility {mobility*1e4:.2f} cm2/Vs, gap {gap_eV:.1f} eV")
print(f"width {width*1e6:.0f} um, length {length*1e6:.0f} um")
print(f"oxide {oxide*1e9:.0f} nm, relative permittivity {eps_r:.1f}")
print(f"site density {sites*1e-4:.0e} cm^-2")
print("EXAMPLE RESULTS")
print(f"gate capacitance: {cap*1e5:.2f} nF/cm2")
print(f"K: {K*1e9:.2f} nA/V^2")
print(f"output at grounded input: {out_V:.2f} V")
print(f"missing from full supply: {supply-out_V:.2f} V")
print(f"static current, grounded input: {I_zero*1e6:.2f} uA")
print(f"static current, half-supply input: {I_half*1e6:.2f} uA")
print(f"static power, grounded input: {I_zero*supply*1e3:.2f} mW")
print("NEGLECTED EFFECTS (output, shift from ideal)")
print(f"disorder temperature {disorder_temp:.0f} K, gamma {gamma:.3f}")
print(f"mobility rising with density: {out_gamma:.2f} V, {out_gamma-out_V:+.2f} V")
print(f"hole onset {hole_onset:.0f} V: {out_onset:.2f} V, {out_onset-out_V:+.2f} V")
print(f"each contact {width_contact_res*0.1:.0f} kOhm cm = {R*1e-3:.0f} kOhm, "
      f"drop {drop:.2f} V")
print(f"with contacts: {out_contact:.2f} V, {out_contact-out_V:+.2f} V")
print(f"gap and diffusion: {out_gap:.2f} V, {out_gap-out_V:+.2f} V")
print(f"onset due to gap: {gap_shift:.3f} V; thermal voltage {vt*1e3:.2f} mV")
print(f"electron share of conduction integral: {electron_share:.1e}")
print(f"output change, electrons 10x faster: {abs(out_gap_fast-out_gap):.1e} V")
print(f"gradual-channel failure over {stretch*1e9:.0f} nm: "
      f"{out_stretch-out_V:+.3f} V")
print(f"largest oxide field: {supply/oxide*1e-8:.1f} MV/cm "
      f"(rough breakdown {breakdown*1e-8:.0f} MV/cm)")
peak = cap * supply / const.e
print(f"largest hole density: {peak*1e-4:.2e} cm^-2, "
      f"site occupation {peak/sites:.3f}")
print("all good")
```

It prints:

```
REDUCED RESULTS (voltages / supply)
output at grounded input, current balance: 0.707107
same, relaxed continuity equation: 0.707107
largest profile deviation from square root: 5.8e-12
input 0.00: output 0.7071
input 0.10: output 0.7325
input 0.25: output 0.7500
input 0.40: output 0.7162
input 0.50: output 0.5000
input 0.60: output 0.2838
input 0.75: output 0.2500
input 1.00: output 0.2929
slope of output at grounded input: 0.2929
largest output 0.7500 at input 0.250
relaxed output at input 0.25 (80 cells): 0.7500
lower hole conduction x 0.5: output 0.8165
lower hole conduction x 0.1: output 0.9535
lower hole conduction x 0.01: output 0.9950
input 0.5, electrons 10x faster: output 0.1646
inverter chain: 0.0000 0.7071 0.2520 0.7500 0.2500 0.7500
EXAMPLE INPUTS (rough)
supply 40 V, temperature 300 K
mobility 0.10 cm2/Vs, gap 1.3 eV
width 1000 um, length 20 um
oxide 200 nm, relative permittivity 3.9
site density 1e+14 cm^-2
EXAMPLE RESULTS
gate capacitance: 17.27 nF/cm2
K: 86.33 nA/V^2
output at grounded input: 28.28 V
missing from full supply: 11.72 V
static current, grounded input: 34.53 uA
static current, half-supply input: 17.27 uA
static power, grounded input: 1.38 mW
NEGLECTED EFFECTS (output, shift from ideal)
disorder temperature 400 K, gamma 0.667
mobility rising with density: 30.84 V, +2.56 V
hole onset 5 V: 29.75 V, +1.46 V
each contact 5 kOhm cm = 50 kOhm, drop 1.43 V
with contacts: 27.25 V, -1.03 V
gap and diffusion: 28.43 V, +0.15 V
onset due to gap: 0.568 V; thermal voltage 25.85 mV
electron share of conduction integral: 3.7e-13
output change, electrons 10x faster: 4.7e-11 V
gradual-channel failure over 100 nm: -0.035 V
largest oxide field: 2.0 MV/cm (rough breakdown 10 MV/cm)
largest hole density: 4.31e+12 cm^-2, site occupation 0.043
all good
```
